# Threshold Shift from a Trapped Sheet above a Grounded Back Plane, part 2

Electrons trapped in the buffer beneath a transistor's channel raise its threshold voltage $V_T$ by $\Delta V_T$. The question is how this shift depends on their depth above a grounded back plane.

Depth $z$ increases away from the gate. The channel is at $z=0$, a sheet of $n_t$ trapped electrons per area at $s$, and the back plane at $L$. In atomic units, $U$ is the electron energy, measured from the source Fermi level, and $D$ the displacement:

$$D=\varepsilon U',\qquad D'=\rho, \tag{1}$$

where $\rho$ is the charge density and $\varepsilon=\kappa/4\pi$ in the buffer. Gate layers have thickness $d_i$ and $\varepsilon_i=\kappa_i/4\pi$, with $1/C_g=\sum_i d_i/\varepsilon_i$. Threshold is the gate voltage $V_G$ at which a sharp channel holds the density $n_{th}$, which fixes $U_c=U(0)$. $U_B=U(L)$ is fixed, $\Phi_g$ is the gate offset, $P$ the fixed interface charge per area, $m$ the effective mass and $T$ the temperature in energy units.

A first derivation held $U_c$ fixed and found the displacement $D_0$ just below the channel:

$$D_0=\frac{\varepsilon}{L}(U_B-U_c)+n_t\left(1-\frac{s}{L}\right), \tag{3}$$

$$V_T=\Phi_g-U_c+\frac{D_0-P+n_{th}}{C_g}, \tag{4}$$

$$\boxed{\;\Delta V_T=\frac{n_t}{C_g}\left(1-\frac{s}{L}\right).\;} \tag{5}$$

The channel-side image charge is $n_t(1-s/L)$. At fixed $U_c$, the sheet raises the energy at its own position by

$$u=\frac{n_t}{\varepsilon}\left(1-\frac sL\right)s=\frac{n_ts(L-s)}{\varepsilon L}. \tag{6}$$

The example has 20 nm gate layers with $\kappa=7$ and $9$, a 400 nm buffer with $\kappa=9.5$, $n_t=10^{12}$ cm$^{-2}$, $s=100$ nm, $\Phi_g=U_B=1.0$ eV, $P=8\times10^{12}$ cm$^{-2}$, $n_{th}=10^{10}$ cm$^{-2}$, mass ratio 0.2, gap 3.4 eV and 300 K. Its shift is 0.689 V.

The second derivation lets the channel energy move: it finds how far the sheet lifts the channel at fixed gate voltage, then how much gate voltage brings it back.

### One slab between two conductors

In a layered stack, a displacement $D$ changes the energy by $Dd_i/\varepsilon_i$ across a gate layer. A buffer layer of thickness $\varepsilon d_i/\varepsilon_i$ would give the same change. All gate layers can therefore be replaced by buffer material of total thickness

$$d_e=\varepsilon\sum_i\frac{d_i}{\varepsilon_i}=\frac{\varepsilon}{C_g},$$

which is 48.25 nm in the example. Let $y$ be the distance from the gate in this equivalent slab. The channel is at $y=d_e$, the sheet at $y'=d_e+s$, and the back plane at $y=H=d_e+L$.

Let $K(y)$ be the energy change caused by one trapped electron per area at $y'$, with gate and back plane held at fixed potentials and the channel charge held at $n_{th}$. The change vanishes on both conductors. Poisson's equation gives

$$\varepsilon K''=-\delta(y-y'),\qquad K(0)=K(H)=0.$$

Away from $y'$ the solution is straight, so $K=Ay$ above the sheet and $K=B(H-y)$ below it. Continuity at $y'$ requires $Ay'=B(H-y')$. Integrating the equation across $y'$ gives $\varepsilon(-B-A)=-1$, or $A+B=1/\varepsilon$. With $B=Ay'/(H-y')$ the sum is $A+B=AH/(H-y')$, and so

$$A=\frac{H-y'}{\varepsilon H}.$$

At the channel, where $y=d_e$ and $H-y'=L-s$,

$$K(d_e)=\frac{d_e(L-s)}{\varepsilon H}.$$

The sheet lifts the channel by $n_tK(d_e)$. This lift must be undone by the gate. Raising the gate voltage by $\delta V$ lowers the energy at $y=0$ by $\delta V$ and leaves the back plane unchanged. With no added charge in between, the energy change is a straight line from $-\delta V$ to zero. At the channel it is

$$-\delta V\left(1-\frac{d_e}{H}\right)=-\delta V\,\frac LH.$$

Threshold is restored when the two changes cancel, $\Delta V_T\,L/H=n_tK(d_e)$. Therefore

$$\Delta V_T=\frac HL\,\frac{n_td_e(L-s)}{\varepsilon H}
=\frac{n_td_e}{\varepsilon}\left(1-\frac sL\right)
=\frac{n_t}{C_g}\left(1-\frac sL\right),$$

which is the same law. The length $H$ has cancelled. It divides both the lift of the channel and the gate's hold on it. The thickness of the gate stack still matters through $d_e$: a thicker stack raises the lift and weakens the hold, and both increase the shift.

### Sheets of finite length

This route extends to charge that is not uniform along the layers. Let $x$ run along the channel, and let one line of trapped electrons, of unit density per length, lie at $x=0$, $y=y'$. Its energy $G(x,y)$ obeys

$$\varepsilon\left(\partial_x^2+\partial_y^2\right)G=-\delta(x)\,\delta(y-y')$$

and vanishes at $y=0$ and $y=H$. Expand in $\sin q_ky$ with $q_k=k\pi/H$, using $\delta(y-y')=(2/H)\sum_k\sin q_ky'\sin q_ky$. The coefficient $g_k(x)$ satisfies

$$\varepsilon\left(g_k''-q_k^2g_k\right)=-\frac2H\sin(q_ky')\,\delta(x).$$

The decaying solution is $g_k=c\,e^{-q_k|x|}$. Its slope jumps by $-2q_kc$ at $x=0$, so $c=\sin(q_ky')/(\varepsilon Hq_k)$.

A long sheet is a row of such lines. Integrating $e^{-q_k|x|}$ over all $x$ gives $2/q_k$. A sheet reaching from $-a$ to $a$ lacks the part $2e^{-q_ka}/q_k$. At its centre, the missing fraction of the channel lift is

$$\eta=\frac{1}{K(d_e)}\sum_k\frac{2\sin(q_kd_e)\sin(q_ky')}{\varepsilon Hq_k^2}\,e^{-q_ka}.$$

For a sheet 2000 nm long, $a=1000$ nm. With $H=448.25$ nm, $q_1a=7.01$, and the term $k=1$ gives

$$\eta\approx\frac{2\times0.332\times0.862\times9.04\times10^{-4}}{q_1^2\,d_e(L-s)}
=\frac{5.17\times10^{-4}}{0.711}=0.073\,\%.$$

The next term carries $e^{-14}$ and is negligible here. The numerical integral of the line energy gives the same 0.073 %. This is an estimate of the edge effect, because the equivalent slab replaces the gate layers strictly for uniform sheets, and because the channel charge away from the centre is held fixed.

The trapped charge is also made of single electrons, with a mean spacing of 10 nm. Let $w(r)$ be the lift that one of them causes at a channel point a lateral distance $r$ away, with the channel charge held fixed. If the electrons sit at random, the total lift at that point has a relative scatter of $1/\sqrt{n_tA}$, where $A=(\int w\,d^2r)^2/\int w^2\,d^2r$ is the area over which the point averages. In the example $A$ is about $2.6\times10^5$ nm², which holds about 2600 electrons, so the scatter is about 2 %. The law describes the mean.

### What each derivation assumes

Both derivations need a back plane at fixed potential, a known trapped density, linear dielectrics and no other responding charge in the buffer. Both use the sharp channel, since each identifies threshold with a single energy at $z=0$.

They differ in what they hold fixed while the sheet is added. The first fixes the channel energy and finds the displacement. It yields the image charges directly, and it needs no knowledge of how the channel would move at fixed gate voltage. As written, it needs uniform layers, because it integrates along one line. The second fixes the gate voltage and the channel charge, and needs superposition twice, once for the sheet and once for the gate. In return it extends, within the limits noted above, to traps whose density varies along $x$, by adding the line energies $G$.

The first route also gives the loss of channel charge in the on state. Let the channel hold $n$ electrons per area, and keep $V_G$ fixed while the sheet is filled. The relation between gate and channel, $V_G=\Phi_g-U_c+(D_0-P+n)/C_g$, has the same form as at threshold, and $D_0$ is the displacement below the channel:

$$D_0=C_b(U_B-U_c)+n_t\left(1-\frac sL\right),\qquad C_b=\frac{\varepsilon}{L}.$$

Setting the change of $V_G$ to zero gives

$$\delta n=-n_t\left(1-\frac sL\right)+(C_g+C_b)\,\delta U_c.$$

In a well-filled band of mass $m$, $\delta n=-(m/\pi)\,\delta U_c$. Eliminating $\delta U_c$,

$$\delta n=-\frac{n_t(1-s/L)}{1+\pi(C_g+C_b)/m}.$$

At zero gate voltage the solved stack holds $6.7\times10^{12}$ cm$^{-2}$ without traps and loses $7.39\times10^{11}$ cm$^{-2}$, or 11 %. This is 1.5 % less than the image charge of $7.5\times10^{11}$ cm$^{-2}$. These numbers hold for the sharp channel. With self-consistent subbands the stack holds $6.4\times10^{12}$ cm$^{-2}$ and loses $7.7\times10^{11}$ cm$^{-2}$, or 12 %, which is about 2 % more than the image charge. The loss is the electrostatic part of current collapse under the gate; changes of mobility and of the access regions are not in the model.

### A channel of finite width

Near threshold the electrons spread into the buffer, and neither derivation allows for this. Let the subbands have energies $E_i$ and wavefunctions $\psi_i(z)$, so that the density is $(m/\pi)T\sum_i\ln(1+e^{-E_i/T})$. A weak change $\delta U(z)$ shifts $E_i$ by $\int|\psi_i|^2\delta U\,dz$, and the density changes by $-(m/\pi)\sum_if_i\,\delta E_i$ with $f_i=1/(1+e^{E_i/T})$. At fixed density, the average of $\delta U$ with weights $f_i|\psi_i|^2$ must vanish.

Let $g=n_t(1-s/L)/\varepsilon$ be the slope added by the sheet at fixed $U_c$. If $U_c$ also changes by $\delta u$, then between channel and sheet

$$\delta U=\delta u\left(1-\frac zL\right)+gz.$$

With $\bar z$ the weighted mean depth, and with the electrons well above the sheet, the condition gives $\delta u=-g\bar z/(1-\bar z/L)$. The threshold changes by $-\delta u$ plus the change of $D_0/C_g$, which is $d_e(g-\delta u/L)$. Hence

$$\Delta V_T=g\left[d_e+\frac{\bar z\,(1+d_e/L)}{1-\bar z/L}\right].$$

The first term is the sharp-channel law. The second acts like an additional gate layer. In the example $\bar z=14.4$ nm without traps, and the bracket exceeds $d_e$ by a factor 1.35. A subband calculation, with a hard wall at the interface and the field of the few channel electrons neglected, gives the same 1.35 for a sheet of $10^9$ cm$^{-2}$ at 380 nm. Including that field lowers the factor to 1.34.

For the full $10^{12}$ cm$^{-2}$ the shift at 100 nm is 0.79 V, 14 % above the law. The excess relative to the law rises to 16 % at 200 nm, 20 % at 300 nm and 29 % at 380 nm. The reason lies in $\bar z$. In a slope $F$, thermal electrons reach a mean depth $T/F$, and the lowest quantum state has a width proportional to $F^{-1/3}$, as follows from balancing $1/(2m\ell^2)$ against $F\ell$. Both shrink as the slope grows. A sheet in the upper part of the buffer, but at least about 10 nm below the channel, adds a large slope and presses the electrons against the interface; one near the back plane adds little. For a sheet only a few nanometres deep this picture fails, because many of the electrons then lie behind it. The shift still goes to zero at the back plane, where $g=0$, but the line is bent and its final approach is steeper.

### How long the shift lasts

The law gives the shift for the charge trapped at a given moment. In equilibrium, emission from a trap balances capture. With capture cross-section $\sigma$, root-mean-square thermal speed $v=\sqrt{3T/m}$ and effective band density $N_c$, and without a degeneracy factor, this balance gives the emission time

$$\tau=\frac{e^{E_t/T}}{\sigma vN_c}$$

for a level $E_t$ below the band edge. For $E_t=0.6$ eV and $\sigma=10^{-15}$ cm², $\tau$ is 0.2 s at 300 K and 0.35 ms at 400 K. If recapture is negligible and $\tau$ is the same for all traps, $n_t$ decays as $e^{-t/\tau}$, and within the law the shift does too. Under these two assumptions, depth sets the size of the transient and not its time constant. With a channel of finite width the shift decays slightly more slowly than $n_t$, because its excess over the law grows as the traps empty.

Direct tunnelling towards the channel is negligible here. In the field of 0.164 MV/cm at the sheet, the exponent $2\int\sqrt{2m(E_t-Fx)}\,dx$ is 86. Field-assisted emission is not included, so the times above are zero-field values. For a centre that is positively charged when empty, the field lowers the barrier by $2\sqrt{F/\kappa}$ (Poole–Frenkel effect). This is 0.10 eV for the sheet at 100 nm and 0.04 eV at 380 nm, where the field is 0.03 MV/cm, and it can shorten $\tau$ at 300 K by up to about 50 and 5 times. For a neutral centre, tunnelling assisted by lattice vibrations gives a smaller gain, roughly a factor of a few at 100 nm. Because the field depends on the depth and on the charge still trapped, $\tau$ in a real buffer can depend on depth, and the decay need not be a single exponential.

### The model beside a real device

The gate layers and interface charge are roughly typical of AlGaN/GaN transistors. The 400 nm buffer on metal is not: power devices on silicon have buffers of several micrometres. At fixed $n_t$ the energy rise of a sheet halfway down is $n_tL/4\varepsilon$, which is 1.9 eV here and would be 19 eV for 4 µm, far beyond the gap. A sheet of $10^{12}$ cm$^{-2}$ could not stay uncompensated there, and the law would have to be used with the smaller net charge. Even with a grounded back plane and a known trapped density, the sharp channel makes the law too low by 0.10 V at 300 K and 0.11 to 0.12 V at 400 K, on a shift of 0.69 V. These two values assume a hard wall at the interface; a barrier with a finite offset of 0.3 to 0.5 eV lowers the first by about 0.01 V. If a residual doping of $10^{15}$ cm$^{-3}$ changed its charge completely, it would add or remove 18 mV. The largest field in the stack at threshold is 2.0 MV/cm, below a rough breakdown value of 3 MV/cm; a more negative gate voltage raises it. Stress at high drain bias can also fill traps unevenly along the channel. The uniform law then no longer applies, and the line energy $G$ is the starting point.

## Table of computed values

```
insulator: 20 nm, kappa 7.0; barrier: 20 nm, kappa 9.0
buffer: 400 nm, kappa 9.5; sheet depth: 100 nm
trapped density: 1.00e+12 cm^-2
threshold channel density: 1.00e+10 cm^-2
fixed interface charge: 8.00e+12 cm^-2
gate offset 1.0 eV, back-plane offset 1.0 eV
mass ratio 0.2, gap 3.4 eV, temperatures 300, 400 K
sum of d/kappa of gate layers: 5.0794 nm
gate layers as equivalent buffer thickness: 48.25 nm
gate capacitance: 1.0880e+12 electrons per cm^2 per V
shift for a sheet at the channel, n_t/C_g: 0.9191 V
threshold without traps: -6.3788 V
threshold with traps: -5.6894 V
depth 20 nm: shift solved 0.87316 V, law 0.87316 V
depth 100 nm: shift solved 0.68934 V, law 0.68934 V
depth 200 nm: shift solved 0.45956 V, law 0.45956 V
depth 300 nm: shift solved 0.22978 V, law 0.22978 V
depth 380 nm: shift solved 0.04596 V, law 0.04596 V
depth 399 nm: shift solved 0.00230 V, law 0.00230 V
main shift in atomic units: 0.02533 hartree per electron
image charge on channel side: 7.500e+11 cm^-2
image charge on back plane: 2.500e+11 cm^-2
layered buffer (kappa 5 beyond 200 nm), depth 300 nm: 0.3011 V
spread charge, mean depth 105.6 nm: 0.6764 V
floating plane, depths 100, 380 nm: 0.9191, 0.9191 V
fixed rise 0.5 eV, depths 200, 380 nm: 0.1206, 0.0635 V
on-state density at zero gate voltage: 6.685e+12 cm^-2
on-state loss, solved: 7.386e+11 cm^-2
on-state loss as share of channel: 11.05 %
finite channel width, depth 100 nm: 0.7858 V, 14.0 % above law
finite channel width, depth 200 nm: 0.5341 V, 16.2 % above law
finite channel width, depth 300 nm: 0.2768 V, 20.5 % above law
finite channel width, depth 380 nm: 0.0595 V, 29.4 % above law
finite width at 400 K, depth 100 nm: 0.8045 V
finite width, 10 % heavier growth-axis mass: 0.7842 V
mean depth of responding electrons, no traps: 14.40 nm
weak sheet near back plane: shift / law = 1.3468
sheet length 2000 nm: loss at its centre 0.073 %
mean spacing of trapped electrons: 10.0 nm
doping 1e+15 cm^-3, if fully recharged: 18.4 mV
buffer field, channel side of sheet: 0.1644 MV/cm
buffer field, back side of sheet: -0.0261 MV/cm
largest field in stack: 2.036 MV/cm (rough limit 3.0)
conduction edge at sheet above Fermi level: 1.783 eV
highest conduction edge over all depths: 2.498 eV
threshold density / (density of states x kT): 0.00463
trap level 0.6 eV, capture cross-section 1e-15 cm^2
emission time at 300 K: 2.05e-01 s
emission time at 400 K: 3.48e-04 s
tunnelling exponent out of trap: 86.4
```
